# Infrared area of a dilute local mode and its deuterium ratio

## The decision

To predict the infrared line strength of hydrogen bound to a defect, one may displace the hydrogen alone, read off the change of dipole, and halve the result for deuterium. The alternative is to compute the full vibrational mode and the effective charges of the neighbouring host atoms. The short route is justified when host nuclei stay at rest, the forces are harmonic and the dipole is linear. A moving neighbour with a large charge can spoil it badly.

## Setting and result

There are $N$ identical centres per volume, far enough apart not to interact. Each holds one light atom of mass $m$ in a host that is transparent near the line, with real refractive index $n$. Atomic units are used, with $\hbar=e=m_e=4\pi\varepsilon_0=1$ and $c\approx137$. The absorption coefficient $\alpha$ is defined by $dI/dx=-\alpha I$ for the light intensity $I$.

For a non-degenerate mode of effective charge $q$, whose orientations are spread evenly over the cubic-equivalent directions, the area under the line is

$$\int\alpha\,d\omega=\frac{2\pi^2Nq^2}{3ncm}.\tag{1}$$

In SI units $q^2$ becomes $q^2/4\pi\varepsilon_0$.

## What the effective charge means

Let $U(\mathbf u,\mathbf E)$ be the energy with the light atom displaced by $\mathbf u$ in a macroscopic field $\mathbf E$, the electrons having relaxed. The dipole is $p_i=-\partial U/\partial E_i$ and the force is $F_j=-\partial U/\partial u_j$. The order of differentiation does not matter, so

$$Z_{ij}\equiv\frac{\partial p_i}{\partial u_j}=-\frac{\partial^2U}{\partial u_j\,\partial E_i}=\frac{\partial F_j}{\partial E_i}.$$

To linear order the vibrational dipole is $\mathbf p=Z\mathbf u$ and the force is $\mathbf F=Z^T\mathbf E$. The dipole derivative therefore also tells how hard light pushes the atom. Electronic screening by the host is already inside $Z$, so no further local-field factor belongs in (1). This holds only for $Z$ referred to the macroscopic field, as in a periodic supercell at zero average field. The total dipole of a large spherical cluster refers to the applied field and gives $3Z/(n^2+2)$ instead, which for $n=1.9$ would understate the area by a factor near 3.5. As a numerical test of the equality of the two derivatives alone, a unit point charge among four polarizable points in an applied field gave 0.979249 e from the dipole and the same value from the force.

## Energy delivered by a short pulse

Take first one coordinate $u$ with charge $q$ and Hamiltonian $H=P^2/2m+V(u)-quE(t)$, where $P$ is the momentum. Let $E(t)=\kappa\,\delta(t)$. This stands for a pulse that is short for the nuclei but slow for the electrons. Across the pulse the other terms of $H$ have no time to act, and the state changes by

$$\psi\to e^{iq\kappa u}\psi .$$

The factor shifts $P$ to $P+q\kappa$ and leaves $V(u)$ alone. The mean energy rises by

$$W=\frac{\langle(P+q\kappa)^2\rangle-\langle P^2\rangle}{2m}=\frac{q\kappa\langle P\rangle}{m}+\frac{q^2\kappa^2}{2m}.$$

In a stationary bound state $\langle P\rangle=m\,d\langle u\rangle/dt=0$, so

$$W=\frac{q^2\kappa^2}{2m}.\tag{2}$$

The potential has dropped out. A lighter atom takes up more energy from the same momentum, and this is the origin of the isotope rule.

## From the pulse to the absorption area

In a nonmagnetic medium a plane wave has $B=nE$, so its energy flux is $(c/4\pi)EB=ncE^2/4\pi$. With $E(\omega)=\int E(t)e^{i\omega t}dt=\kappa$, Parseval's theorem gives

$$\int E^2dt=\frac1{2\pi}\int_{-\infty}^{\infty}|E(\omega)|^2d\omega=\frac1\pi\int_0^\infty\kappa^2d\omega .$$

The spectrum is understood to be flat over the vibrational lines and to end below the electronic excitations. The pulse energy per area and per unit $\omega$ is thus $nc\kappa^2/4\pi^2$. A centre with net absorption cross-section $\sigma$ takes up

$$W=\int\sigma(\omega)\frac{nc\kappa^2}{4\pi^2}d\omega .$$

With $n$ constant over the line, equating this to (2) gives

$$\int\sigma\,d\omega=\frac{4\pi^2}{nc}\,\frac{q^2}{2m}=\frac{2\pi^2q^2}{ncm}.\tag{3}$$

For non-interacting centres $\alpha=N\sigma$. What remains is the orientation factor.

## Three directions and separate lines

For one atom in a rigid host, the harmonic energy is $\tfrac12\mathbf u^TK\mathbf u$. Its modes obey $K\mathbf e_s=m\omega_s^2\mathbf e_s$ with unit vectors $\mathbf e_s$. Because $m$ multiplies all three directions equally, the $\mathbf e_s$ are eigenvectors of $K$ alone and do not depend on the isotope.

For light polarized along the unit vector $\mathbf d$, the pulse gives mode $s$ the momentum

$$\kappa\,\mathbf e_s\cdot Z^T\mathbf d=\kappa\,\mathbf d\cdot\mathbf v_s,\qquad \mathbf v_s=Z\mathbf e_s .$$

So $q^2$ in (3) becomes $(\mathbf d\cdot\mathbf v_s)^2$. Averaged over cubic orientations, the matrix $\mathbf v_s\mathbf v_s^T$ loses its off-diagonal elements through the twofold rotations, and its diagonal elements become equal through the threefold rotations. Its trace $|\mathbf v_s|^2$ is unchanged, hence

$$\langle(\mathbf d\cdot\mathbf v_s)^2\rangle=\frac{|\mathbf v_s|^2}{3}\equiv\frac{q_s^2}{3}.$$

This is (1), with $q_s=|Z\mathbf e_s|$. For an isotropic, triply degenerate mode the three contributions add up, and the factor $1/3$ is replaced by 1.

## One line, at any temperature

Expanding the pulse factor to first order in $\kappa$ gives the transition probability $q^2\kappa^2|\langle v'|u|v\rangle|^2$. In a harmonic well $u$ connects neighbouring levels only, with

$$|\langle v+1|u|v\rangle|^2=\frac{v+1}{2m\omega_s}.$$

An upward step gains $\omega_s$ and a downward step loses it. With populations $P_v$ that sum to one, the net energy is

$$q^2\kappa^2\sum_vP_v\,\omega_s\,\frac{(v+1)-v}{2m\omega_s}=\frac{q^2\kappa^2}{2m}.$$

All the strength in (2) therefore lies at $\omega_s$. Stimulated emission cancels the growth of absorption with temperature, for harmonic forces and a linear dipole.

## Deuterium in a rigid host

In the Born-Oppenheimer approximation $U(\mathbf u,\mathbf E)$ contains no nuclear mass. Thus $K$, $Z$, $\mathbf e_s$ and $q_s$ are the same for H and D. At equal $N$ and $n$,

$$\frac{A_D}{A_H}=\frac{m_H}{m_D}=0.50025,\qquad\frac{\omega_D}{\omega_H}=\sqrt{\frac{m_H}{m_D}},\tag{4}$$

where $A=\int\alpha\,d\omega$. "Halves" is accurate to the small departure of the mass ratio from one half. The statement concerns the area under $\alpha$. For a narrow line the area under $\alpha/\omega$ is $A/\omega_s$, which for D is still $\sqrt{m_H/m_D}\approx0.71$ of its value for H.

## When a neighbour moves

Let hydrogen be bound to one host atom X of mass $M$, the pair being otherwise free. Their charges for motion along the bond are $Z_H$ and $Z_X$. A pulse along the bond gives the velocities $Z_H\kappa/m$ and $Z_X\kappa/M$. Only the relative motion belongs to the stretch, and it carries the energy

$$\frac{\mu\kappa^2}{2}\left(\frac{Z_H}{m}-\frac{Z_X}{M}\right)^2,\qquad\mu=\frac{mM}{m+M}.$$

Comparison with (2) shows that $q^2/m$ must be replaced by

$$S=\mu\left(\frac{Z_H}{m}-\frac{Z_X}{M}\right)^2=\frac{Z_H^2}{m}\,\frac{\left[1-(m/M)(Z_X/Z_H)\right]^2}{1+m/M}.\tag{5}$$

For $M\to\infty$ this returns to $Z_H^2/m$ and restores (4). Two other cases bracket one half:

- If $Z_X=0$, then $S=\mu Z_H^2/m^2$. The D/H ratio is $(m_H/m_D)(M+m_H)/(M+m_D)$, which is below $m_H/m_D$.
- If $Z_X=-Z_H$, then $S=Z_H^2/\mu$. The ratio is $\mu_H/\mu_D=(m_H/m_D)(M+m_D)/(M+m_H)$, which is above $m_H/m_D$.

To first order in $1/M$, the square in (5) contributes $-2(m/M)Z_X/Z_H$ and the denominator contributes $-m/M$. Therefore

$$\frac{S_D}{S_H}\approx\frac{m_H}{m_D}\left[1-\frac{m_D-m_H}{M}\left(1+\frac{2Z_X}{Z_H}\right)\right].$$

This requires $m|Z_X|\ll M|Z_H|$ as well as $m\ll M$. The first-order correction vanishes at $Z_X=-Z_H/2$ (for oxygen the exact ratio there is 0.5015), so a measured ratio near one half does not by itself prove that the host is immobile.

## Anharmonic forces

Equation (2) holds in any potential if the dipole is linear. The sum over the fundamental, overtones and continuum then still scales as $1/m$, but the share of the fundamental depends on mass. A Morse well shows by how much:

$$V=D(1-e^{-ax})^2,\quad w=\frac{a^2}{2m},\quad\lambda=\frac{\sqrt{2mD}}a,\quad z=2\lambda e^{-ax}.$$

Since $d/dx=-az\,d/dz$ and $D/w=\lambda^2$, the Hamiltonian is

$$\frac Hw=-\left(z\frac d{dz}\right)^2+\lambda^2-\lambda z+\frac{z^2}4 .$$

Let $\phi_r=z^re^{-z/2}$ and $s=\lambda-\tfrac12$. Applying $z\,d/dz$ twice multiplies $\phi_r$ by $r^2-(r+\tfrac12)z+z^2/4$, so

$$\frac Hw\phi_r=(\lambda^2-r^2)\phi_r+(r-s)\phi_{r+1}.$$

Hence $\psi_0=\phi_s$ is an eigenstate with $E_0=w(\lambda^2-s^2)$. Put $b=2s-1$ and try $\psi_1=b\phi_{s-1}-\phi_s$. The coefficient of $\phi_s$ in $H\psi_1/w$ is $-b-(\lambda^2-s^2)=-[\lambda^2-(s-1)^2]$, which matches the factor multiplying $b\phi_{s-1}$. So $\psi_1$ is an eigenstate with $E_1=w[\lambda^2-(s-1)^2]$, bound if $s>1$, and $E_{01}=E_1-E_0=wb$. The harmonic frequency is $\omega_e=a\sqrt{2D/m}=2\lambda w$. As $b=2\lambda-2$, it follows that $E_{01}=\omega_e-2w$.

With $dx\to dz/(az)$, the norms are

$$\langle\psi_0|\psi_0\rangle=\frac{\Gamma(b+1)}a,$$

$$\langle\psi_1|\psi_1\rangle=\frac{b^2\Gamma(b-1)-2b\Gamma(b)+\Gamma(b+1)}a=\frac{\Gamma(b+1)}{a(b-1)}.$$

The last step uses $\Gamma(b-1)=\Gamma(b)/(b-1)$ and $\Gamma(b+1)=b\Gamma(b)$. In $x=(\ln2\lambda-\ln z)/a$ the constant drops out because the states are orthogonal. This leaves

$$\langle\psi_0|x|\psi_1\rangle=-\frac1{a^2}\int_0^\infty z^{b-1}e^{-z}(b-z)\ln z\,dz=\frac{\Gamma'(b+1)-b\Gamma'(b)}{a^2}=\frac{\Gamma(b)}{a^2},$$

by differentiating $\Gamma(b+1)=b\Gamma(b)$. Dividing the square by both norms gives $|x_{01}|^2=(b-1)/(a^2b^2)$. From the ground state, the fundamental's share of the energy (2) is

$$f=2mE_{01}|x_{01}|^2=\frac{2mwb(b-1)}{a^2b^2}=1-\frac1b=1-\frac w{E_{01}}.\tag{6}$$

A curved dipole $p(x)$ goes further. The pulse then shifts the momentum by $\kappa p'(x)$, and a real bound state gains $\kappa^2\langle p'(x)^2\rangle/2m$. That average depends on the isotope's wavefunction, so even the total no longer scales purely as $1/m$.

## Example: an O–H stretch in In2O3

The inputs are rough typical or round values: a line at 0.41 eV, $n=1.9$, $q=0.3$ e, $N=10^{18}$ cm⁻³ and $w=0.010$ eV for H. In atomic units $N=1.482\times10^{-7}$ and $m_H=1836.15$, so (1) gives

$$A_H=\frac{2\pi^2(1.482\times10^{-7})(0.3)^2}{3(1.9)(137.04)(1836.15)}=1.836\times10^{-13}.$$

This is $9.44\times10^{-4}$ eV/cm when $\alpha$ is integrated over photon energy, or 7.61 cm⁻² over wavenumber. For D in a rigid host the area is $4.72\times10^{-4}$ eV/cm, or 3.81 cm⁻². A Lorentzian of full width 0.001 eV has peak $2A/(\pi\times0.001\text{ eV})$, which is 0.60 cm⁻¹ for H and 0.30 cm⁻¹ for D at the same width.

**Anharmonicity.** The harmonic H energy is $0.41+2(0.010)=0.43$ eV. For D it is $0.43\sqrt{0.50025}=0.304$ eV, and subtracting $2w_D=0.010$ eV puts the line at 0.294 eV in a rigid host. If hydrogen instead vibrated against a free oxygen atom, with the H line still at 0.41 eV, the D line would lie near 0.302 eV. Equation (6) gives shares of 0.976 for H and 0.983 for D, and the ratio of fundamentals becomes 0.504. With $p=q(x+\beta x^2/2)$ the ratio is 0.513 for $\beta=-1$ Å⁻¹ and 0.496 for $\beta=+1$ Å⁻¹.

**Oxygen motion.** Oxygen of mass 16 u is now tied to a rigid lattice by a spring that alone would give it 0.05 eV. Hydrogen keeps 0.3 e, and the oxygen charge is varied:

| Oxygen charge (e) | H area / rigid-host area | D/H area ratio |
|---|---:|---:|
| 0 | 0.94 | 0.47 |
| −0.3 | 1.06 | 0.53 |
| −2 | 1.91 | 0.80 |

The last row can be estimated from (5) with $m_H/M\approx1/16$, $m_D/M\approx1/8$ and $Z_X/Z_H=-6.7$. The last factor in (5) is about 1.9 for H and 3.0 for D, giving a ratio near $0.5\times3.0/1.9\approx0.8$. Oxygen moves little, but its large charge adds to the hydrogen dipole, and it moves more against the heavier D. If this case applied, converting a D area to concentration with half the true H area per centre would overstate the concentration by a factor $0.80/0.50=1.6$. The short route, which displaces hydrogen alone, would overstate it by 1.9 for H and by $1.91\times1.6\approx3.1$ for D.

## Beside the real material

Hydrogen in In2O3 can act as a donor, and an O–H stretch near 0.4 eV is a reasonable rough scale. The charge of 0.3 e is a round choice, and −2 e for oxygen is a large-charge case, not a computed value for this defect. Among the cases tried here, oxygen motion changes the ratio most: the two-atom model gives values from 0.47 to 0.80, against 0.50 for a rigid host. These values are not bounds, since the ratio depends on $Z_X/Z_H$. A Hartree-Fock calculation for the linear LiOH molecule gives $Z_O/Z_H$ between −7 and −8 and a D/H ratio of 0.86 to 0.90, depending on the basis. Coupling to bending and hydrogen hopping are left out.

Carriers matter too. With one carrier per hydrogen, an effective mass of 0.2 electron masses and a mobility of 100 cm²/Vs, the Drude model lowers $n$ to 1.889 at the H line and 1.880 at the D line. This alone shifts the rigid-host ratio to 0.503. The ionic lattice also disperses the index. A rough estimate with nominal charges +3 and −2 and lattice modes near 0.05 eV lowers $n^2$ by 0.06 at the H line and 0.13 at the D line, and both effects together give about 0.51. The carrier background in this model, however, is 62 and 120 cm⁻¹, roughly 100 and 400 times the line peaks. These values are rough, because the photon energy is far above the thermal energy and the scattering time taken from the dc mobility need not apply there. If scattering by screened ions gave the same dc mobility, the background would be roughly ten times lower at the H line and six to eight times lower at the D line (Born approximation, dielectric constant between 4 and 9), still above the line peaks. With a higher mobility it could be lower again. Any such background must be subtracted before the line is integrated. Conducting films can hold $10^{20}$ carriers per cm³. At that density the same model, with damping ignored, lowers $n^2$ by about 4 at the H line, more than the starting 3.6. This uses a constant mass. A band non-parabolicity of about 0.5 eV⁻¹ would raise the mass to 0.25–0.27 at that density and cut the drop to 3.1–3.3, leaving $n^2$ small but positive. Either way the index is strongly altered and (1) with a real, constant index no longer applies. At 300 K the excited populations relative to the ground state are about $10^{-7}$ for H and $10^{-5}$ for D, so thermal excitation of the stretch is negligible here.

For the decision at the start, displacing hydrogen alone is adequate if the forces are nearly harmonic, the dipole is nearly linear, the neighbours are much heavier than deuterium, and their contribution to the dipole of the mode is small for both isotopes. Otherwise the mode and its dipole should be computed separately for H and D. The numerical output lists most of the example's values to more digits.

## Table of computed values

```
H fundamental energy (input): 0.41 eV
H Morse quantum w (input): 0.01 eV
Refractive index (input): 1.9
Effective charge of H (input): 0.3 e
Concentration (input): 1e+18 cm^-3
Line width, FWHM (input): 0.001 eV
H nuclear mass: 1836.15 electron masses
D nuclear mass: 3670.48 electron masses
Cluster check: bare charge: 1 e
Cluster check: charge from dipole: 0.979249 e
Cluster check: charge from force: 0.979249 e
Area for H, formula: 0.0009439 eV/cm
Area for H, from complex index: 0.0009439 eV/cm
Area for D, formula: 0.0004722 eV/cm
Area for D, from complex index: 0.0004722 eV/cm
Area for H, converted: 7.613 cm^-2
Area for D, converted: 3.808 cm^-2
Area ratio D/H, immobile host: 0.50025
H concentration per unit area: 1.314e+17 cm^-3 per cm^-2
Peak absorption, H: 0.6009 cm^-1
Peak absorption, D, same width: 0.3006 cm^-1
H harmonic energy: 0.43 eV
D harmonic energy: 0.3041 eV
D fundamental energy: 0.2941 eV
Morse depth: 4.622 eV
Morse range parameter: 2.195 1/angstrom
Transition displacement |x01|, H: 0.07027 angstrom
Transition displacement |x01|, D: 0.0589 angstrom
Fundamental share, H: 0.9756
Fundamental share, D: 0.983
D/H fundamental ratio, Morse, linear dipole: 0.504
Relative dipole curvature, magnitude (input): 1 1/angstrom
D/H fundamental ratio, negative dipole curvature: 0.5125
D/H fundamental ratio, positive dipole curvature: 0.4961
Oxygen mass (input): 16 u
Oxygen lattice energy (input): 0.05 eV
Oxygen charge 0 e: H area / immobile-host area: 0.9393
Oxygen charge 0 e: D/H area ratio: 0.4704
Oxygen charge -0.3 e: H area / immobile-host area: 1.063
Oxygen charge -0.3 e: D/H area ratio: 0.5298
Oxygen charge -2 e: H area / immobile-host area: 1.908
Oxygen charge -2 e: D/H area ratio: 0.801
Carrier effective mass (input): 0.2 electron masses
Carrier mobility (input): 100 cm2/Vs
Index with carriers at H line: 1.889
Index with carriers at D line: 1.88
D/H area ratio with carrier-shifted index: 0.5028
Carrier background at H line: 62.4 cm^-1
Carrier background at D line: 120 cm^-1
Temperature (input): 300 K
Excited/ground population, H: 1.3e-07
Excited/ground population, D: 1.1e-05
```
